# The iso-orbital indicator alpha for slowly varying densities: test program

```python
# Result under test: for a slowly varying, spin-unpolarized density,
#   alpha = (tau - tau_W)/tau_unif = 1 + 20 q/9 - 40 p/27 + fourth order.
# n: density; tau: (1/2) sum |grad psi|^2; tau_L: -(1/2) sum psi* lap psi;
# tau_W = |grad n|^2/(8 n); tau_unif = (3/10)(3 pi^2)^(2/3) n^(5/3);
# p = |grad n|^2/(4 (3 pi^2)^(2/3) n^(8/3));
# q = lap n/(4 (3 pi^2)^(2/3) n^(5/3)).
# Test system: electrons in v(z) = -V cos(G z), free along x and y, filled
# up to mu. Orbitals come from plane-wave diagonalization. Atomic units inside.
import numpy as np
from scipy import constants as const

HARTREE_EV = const.value("Hartree energy in eV")
BOHR_NM = const.value("Bohr radius") * 1e9
PI2 = np.pi**2

fermi_ev, amplitude_ev, period_nm = 10.0, 4.0, 2.0
mu = fermi_ev / HARTREE_EV
V = amplitude_ev / HARTREE_EV
kF = np.sqrt(2 * mu)
NZ = 64                                   # points in one period


def bands(period, n_k, m_max):
    """Bloch states for n_k midpoints of the half zone (k and -k are equal)."""
    G = 2 * np.pi * BOHR_NM / period
    m = np.arange(-m_max, m_max + 1)
    k = (np.arange(n_k) + 0.5) / n_k * G / 2
    K = k[:, None] + m[None, :] * G
    H = np.zeros((n_k, m.size, m.size))
    i = np.arange(m.size)
    H[:, i, i] = K**2 / 2
    H[:, i[:-1], i[1:]] = -V / 2
    H[:, i[1:], i[:-1]] = -V / 2
    energy, coef = np.linalg.eigh(H)
    waves = np.exp(2j * np.pi * np.outer(np.arange(NZ) / NZ, m))
    return G, K, energy, coef, waves


def potential(G):
    """v, its second derivative and its squared first derivative."""
    x = 2 * np.pi * np.arange(NZ) / NZ
    return -V * np.cos(x), V * G**2 * np.cos(x), (V * G * np.sin(x))**2


def electron_gas(period, step=5e-5, extra=14):
    """Densities from orbitals; step is the k spacing in units of kF."""
    G = 2 * np.pi * BOHR_NM / period
    n_k = int(np.ceil(G / 2 / (step * kF)))
    G, K, e, c, waves = bands(period, n_k, int(1.25 * kF / G) + extra)
    n_occ = int((e < mu).sum(axis=1).max())
    e, c = e[:, :n_occ], c[:, :, :n_occ]
    room = np.maximum(mu - e, 0.0)        # energy left for motion in x, y
    phi = waves @ c
    slope = waves @ (K[:, :, None] * c)
    curve = waves @ (K[:, :, None]**2 * c)
    norm = G / (2 * np.pi * n_k)
    first, second = room / np.pi, room**2 / (2 * np.pi)

    def total(weight, f):
        return norm * np.einsum("kb,kzb->z", weight, f)
    dens = np.abs(phi)**2
    n = total(first, dens)
    across = total(second, dens)          # kinetic energy of x, y motion
    tau = across + total(first, np.abs(slope)**2 / 2)
    tau_L = across + total(first, (phi.conj() * curve).real / 2)
    g = 1j * G * np.fft.fftfreq(NZ, 1 / NZ)
    dn = np.fft.ifft(g * np.fft.fft(n)).real
    d2n = np.fft.ifft(g**2 * np.fft.fft(n)).real
    scale = 4 * (3 * PI2)**(2 / 3)
    out = dict(G=G, n=n, tau=tau, tau_L=tau_L, d2n=d2n)
    out["p"] = dn**2 / (scale * n**(8 / 3))
    out["q"] = d2n / (scale * n**(5 / 3))
    out["tau_W"] = dn**2 / (8 * n)
    out["tau_unif"] = 0.3 * (3 * PI2)**(2 / 3) * n**(5 / 3)
    out["alpha"] = (tau - out["tau_W"]) / out["tau_unif"]
    out["alpha_L"] = (tau_L - out["tau_W"]) / out["tau_unif"]
    out["formula"] = 1 + 20 * out["q"] / 9 - 40 * out["p"] / 27
    return out


def bloch_error(period):
    """Largest error of the second-order diagonal of exp(-beta H)."""
    beta = 3 / mu
    G = 2 * np.pi * BOHR_NM / period
    G, K, e, c, waves = bands(period, 6, int(4 * kF / G))
    dens = np.abs(waves @ c)**2
    diag = G / (2 * np.pi * 6) * np.einsum("kb,kzb->z", np.exp(-beta * e), dens)
    v, A, B = potential(G)
    ratio = diag * np.sqrt(2 * np.pi * beta) * np.exp(beta * v)
    return np.max(np.abs(ratio - (1 - beta**2 * A / 12 + beta**3 * B / 24)))


def potential_errors(gas):
    """Relative errors of n and tau_L written through the potential."""
    v, A, B = potential(gas["G"])
    k = np.sqrt(2 * (mu - v))
    n = k**3 / (3 * PI2) - A / (12 * PI2 * k) - B / (24 * PI2 * k**3)
    t = k**5 / (10 * PI2) + k * A / (24 * PI2) - B / (16 * PI2 * k)
    return (np.max(np.abs(n / gas["n"] - 1)),
            np.max(np.abs(t / gas["tau_L"] - 1)))


def fit(gas, key):
    """Least-squares coefficients of q and p in alpha - 1."""
    columns = np.column_stack([gas["q"], gas["p"]])
    return np.linalg.lstsq(columns, gas[key] - 1, rcond=None)[0]


def worst(gas):
    return np.max(np.abs(gas["alpha"] - gas["formula"]))


# Halving the gradient: fourth-order errors fall 16-fold, second-order 4-fold.
# The window around 16 leaves room for sixth-order terms.
g3, g6 = electron_gas(3.0), electron_gas(6.0)
n3, t3 = potential_errors(g3)
n6, t6 = potential_errors(g6)
falls = {"Bloch diagonal": bloch_error(3.0) / bloch_error(6.0),
         "n from potential": n3 / n6,
         "tau_L from potential": t3 / t6,
         "alpha formula": worst(g3) / worst(g6)}
print("Error fall when period goes from 3 to 6 nm (expected near 16):")
for name, value in falls.items():
    print(f"  {name}: {value:.2f}")

identity = np.max(np.abs(g3["tau"] - g3["tau_L"] - g3["d2n"] / 4) / g3["tau"])
print(f"Identity tau = tau_L + lap n/4, relative error: {identity:.1e}")

# Fitted coefficients approach their limits with an error of second order.
limit = (4 * fit(g6, "alpha") - fit(g3, "alpha")) / 3
limit_L = (4 * fit(g6, "alpha_L") - fit(g3, "alpha_L")) / 3
print(f"q coefficient: fitted {limit[0]:.4f}, derived {20/9:.4f}")
print(f"p coefficient: fitted {limit[1]:.4f}, derived {-40/27:.4f}")
print(f"q coefficient with tau_L: fitted {limit_L[0]:.4f}, derived {-10/9:.4f}")
print(f"p coefficient with tau_L: fitted {limit_L[1]:.4f}, derived {-40/27:.4f}")

# Worked example
ex = electron_gas(period_nm)
print(f"Example: Fermi energy {fermi_ev:.1f} eV, amplitude {amplitude_ev:.1f} eV,"
      f" period {period_nm:.1f} nm")
print(f"k_F = {kF/BOHR_NM:.3f} 1/nm, G = {ex['G']/BOHR_NM:.3f} 1/nm,"
      f" G/(2 k_F) = {ex['G']/(2*kF):.4f}")
to_t = HARTREE_EV / BOHR_NM**3
for name, i in (("crest", 0), ("flank", NZ // 4), ("trough", NZ // 2)):
    print(f"{name} at z = {i*period_nm/NZ:.2f} nm: n = {ex['n'][i]/BOHR_NM**3:.3f} 1/nm^3")
    print(f"  tau = {ex['tau'][i]*to_t:.3f}, tau_W = {ex['tau_W'][i]*to_t:.3f},"
          f" tau_unif = {ex['tau_unif'][i]*to_t:.3f} eV/nm^3")
    print(f"  p = {ex['p'][i]:.6f}, q = {ex['q'][i]:.6f}")
    print(f"  20q/9 = {20*ex['q'][i]/9:.6f}, -40p/27 = {-40*ex['p'][i]/27:.6f}")
    print(f"  alpha: formula {ex['formula'][i]:.6f}, orbitals {ex['alpha'][i]:.6f}")

coarse = electron_gas(period_nm, step=1e-4, extra=10)
shift = np.max(np.abs(coarse["alpha"] - ex["alpha"]))
print(f"Shift of alpha, smaller basis and half the k points: {shift:.1e}")
print(f"Largest |alpha - 1| in example: {np.max(np.abs(ex['alpha']-1)):.6f}")

# Neglected effects
print(f"Neglected higher gradient orders, largest: {worst(ex):.6f}")
temperature = 400.0
local_ev = fermi_ev - amplitude_ev        # lowest local Fermi energy
t = const.k * temperature / const.e / local_ev
x = np.linspace(-40, 40, 8001)
edge = (x[1] - x[0]) / (4 * np.cosh(x / 2)**2)
warm = np.sum((1 + t*x)**2.5 * edge) / np.sum((1 + t*x)**1.5 * edge)**(5/3) - 1
sommerfeld = 5 * PI2 / 12 * t**2
print(f"Heat at {temperature:.0f} K, local Fermi energy {local_ev:.1f} eV:"
      f" alpha rises by {warm:.6f}")
zeta = 0.1
spin = ((1 + zeta)**(5/3) + (1 - zeta)**(5/3)) / 2 - 1
print(f"Spin polarization {zeta:.1f}, spin factor ignored: alpha rises by {spin:.6f}")
short_nm = 0.4
short = electron_gas(short_nm, step=2e-4)
print(f"Period {short_nm:.1f} nm: G/(2 k_F) = {short['G']/(2*kF):.4f}")
for name, i in (("crest", 0), ("trough", NZ // 2)):
    print(f"  {name} alpha: formula {short['formula'][i]:.4f},"
          f" orbitals {short['alpha'][i]:.4f}")
print(f"  largest error of formula: {worst(short):.4f}")

for name, value in falls.items():
    assert 12 < value < 22, name
assert identity < 1e-9
assert np.allclose(limit, [20/9, -40/27], rtol=0.01)
assert np.allclose(limit_L, [-10/9, -40/27], rtol=0.01)
assert shift < 1e-6
assert abs(warm / sommerfeld - 1) < 1e-2
assert worst(short) > 10 * worst(ex)
print("all good")
```

It prints:

```
Error fall when period goes from 3 to 6 nm (expected near 16):
  Bloch diagonal: 15.80
  n from potential: 16.41
  tau_L from potential: 16.31
  alpha formula: 16.21
Identity tau = tau_L + lap n/4, relative error: 1.3e-14
q coefficient: fitted 2.2222, derived 2.2222
p coefficient: fitted -1.4815, derived -1.4815
q coefficient with tau_L: fitted -1.1111, derived -1.1111
p coefficient with tau_L: fitted -1.4815, derived -1.4815
Example: Fermi energy 10.0 eV, amplitude 4.0 eV, period 2.0 nm
k_F = 16.201 1/nm, G = 3.142 1/nm, G/(2 k_F) = 0.0970
crest at z = 0.00 nm: n = 237.667 1/nm^3
  tau = 1982.372, tau_W = 0.000, tau_unif = 1995.129 eV/nm^3
  p = 0.000000, q = -0.002878
  20q/9 = -0.006395, -40p/27 = -0.000000
  alpha: formula 0.993605, orbitals 0.993606
flank at z = 0.50 nm: n = 143.586 1/nm^3
  tau = 864.128, tau_W = 4.833, tau_unif = 861.405 eV/nm^3
  p = 0.003366, q = 0.001138
  20q/9 = 0.002529, -40p/27 = -0.004987
  alpha: formula 0.997542, orbitals 0.997552
trough at z = 1.00 nm: n = 67.097 1/nm^3
  tau = 250.665, tau_W = 0.000, tau_unif = 242.397 eV/nm^3
  p = 0.000000, q = 0.015391
  20q/9 = 0.034201, -40p/27 = -0.000000
  alpha: formula 1.034201, orbitals 1.034112
Shift of alpha, smaller basis and half the k points: 2.0e-10
Largest |alpha - 1| in example: 0.034112
Neglected higher gradient orders, largest: 0.000089
Heat at 400 K, local Fermi energy 6.0 eV: alpha rises by 0.000136
Spin polarization 0.1, spin factor ignored: alpha rises by 0.005558
Period 0.4 nm: G/(2 k_F) = 0.4848
  crest alpha: formula 0.8279, orbitals 0.8228
  trough alpha: formula 1.5552, orbitals 1.5178
  largest error of formula: 0.0374
all good
```
